# Why a half-cylindrical line breaks up like a free cylinder: verification in Python

```python
# RESULT UNDER TEST
# A half-cylindrical line (radius R, contact angle 90 degrees, frictionless
# contact lines, no flux into the substrate) has the axisymmetric growth rate
# of a free cylinder. For surface diffusion: sigma = (B/R^4) k^2 (1-k^2).
# k = q R is the scaled axial wavenumber, B the surface-diffusion coefficient
# in v_n = B Laplacian_s(curvature), theta the contact angle.
# Scaled rates are in units of B/R^4. A liquid line on a shear-free wall
# is tested as well, with rates in units of sqrt(gamma/(rho R^3)).
import numpy as np
import sympy as sp
from numpy.polynomial.legendre import leggauss, legval, legder
from scipy.linalg import eigh, null_space
from scipy.optimize import minimize_scalar
from scipy.special import iv
from scipy import constants as const


def legendre_table(x, n):
    """Values and derivatives of the first n Legendre polynomials."""
    return legval(x, np.eye(n)), legval(x, legder(np.eye(n)))


def line_rates(theta, k, friction=0.0, interface=0.0, pinned=False, n=20):
    """Scaled growth rates of a line with any contact angle, largest first.
    The arc angle runs from -theta to theta; no mirror image is used.
    friction: contact-line drag in units of gamma R^3 / B.
    interface: interface / surface transport coefficient."""
    t, w = leggauss(48)
    p, dp = legendre_table(t, n)
    mass = (p * w * theta) @ p.T
    stiff = (dp * w / theta) @ dp.T
    right, left = legendre_table(np.array([1.0, -1.0]), n)[0].T
    edge = np.outer(right, right) + np.outer(left, left)
    energy = stiff + (k**2 - 1) * mass - edge / np.tan(theta)
    diffusion = stiff + k**2 * mass
    half_width = np.sin(theta)
    even, odd = right + left, right - left
    diffusion = diffusion + interface * k / 2 * (
        np.tanh(k * half_width) * np.outer(even, even)
        + np.outer(odd, odd) / np.tanh(k * half_width))
    drag = mass @ np.linalg.solve(diffusion, mass)
    drag = (drag + drag.T) / 2 + friction * edge / np.sin(theta)**2
    if pinned:
        free = null_space(np.vstack([right, left]))
        energy, drag = free.T @ energy @ free, free.T @ drag @ free
    return eigh(-energy, drag, eigvals_only=True)[::-1]


def fastest(rate):
    """Wavenumber and value of the largest rate."""
    best = minimize_scalar(lambda k: -rate(k), bounds=(0.05, 2.0),
                           method="bounded", options={"xatol": 1e-8})
    return best.x, -best.fun


def free_cylinder_rate(k, amplitude=1e-4, points=32):
    """Rate from the nonlinear surface-diffusion law of a closed cylinder."""
    z = 2 * np.pi / k * np.arange(points) / points
    wave = 1j * k * np.fft.fftfreq(points, 1 / points)
    wave[points // 2] = 0

    def ddz(f):
        return np.fft.ifft(wave * np.fft.fft(f)).real

    r = 1 + amplitude * np.cos(k * z)
    slope = ddz(r)
    g = np.sqrt(1 + slope**2)
    curvature = 1 / (r * g) - ddz(slope) / g**3
    r_dot = ddz(r * ddz(curvature) / g) / r
    return 2 * np.mean(r_dot * np.cos(k * z)) / amplitude


# Curvature change from the variation of area with respect to volume
phi, z, eps, q = sp.symbols("phi z epsilon q", real=True)
R0, r, rp, rz = sp.symbols("R r r_phi r_z", positive=True)
m = sp.symbols("m", integer=True, nonnegative=True)
area = sp.sqrt(r**2 * (1 + rz**2) + rp**2)
mode = sp.cos(m * phi) * sp.cos(q * z)
shape = R0 + eps * mode
on_shape = {r: shape, rp: sp.diff(shape, phi), rz: sp.diff(shape, z)}


def linear_part(expr):
    return sp.diff(expr.subs(on_shape, simultaneous=True), eps).subs(eps, 0)


variation = (linear_part(sp.diff(area, r) / r)
             - sp.diff(linear_part(sp.diff(area, rp)), phi) / R0
             - sp.diff(linear_part(sp.diff(area, rz)), z) / R0)
assert sp.simplify(variation - ((m**2 - 1) / R0**2 + q**2) * mode) == 0

# The surface normal lies in the substrate plane only if r_phi = 0 there
a, b, c = [sp.Function(name)(z) for name in "abc"]
radius = a + b * phi + c * phi**2
point = sp.Matrix([radius * sp.cos(phi), radius * sp.sin(phi), z])
normal = point.diff(phi).cross(point.diff(z))
assert sp.simplify(normal[1].subs(phi, 0) + b) == 0

# Half line against free cylinder, and the first five even modes
right_angle = np.pi / 2
comparison = []
for k in (0.3, 0.7, 0.95, 1.2):
    half = line_rates(right_angle, k)
    full = free_cylinder_rate(k)
    comparison.append((k, half[0], full))
    assert abs(half[0] - full) < 1e-6
    assert abs(full - k**2 * (1 - k**2)) < 1e-6
    s = np.arange(5)**2 + k**2
    assert np.allclose(half[:5], -s * (s - 1), rtol=1e-5, atol=1e-7)
k_solid, peak = fastest(lambda k: line_rates(right_angle, k)[0])
assert abs(k_solid - 1 / np.sqrt(2)) < 1e-4 and abs(peak - 0.25) < 1e-7

# Long waves at other angles, and with interface diffusion
# (k = 0.02 leaves corrections of order k^2)
for degrees in (60, 80, 90, 100, 120):
    th = np.radians(degrees)
    expected = th / (th - np.sin(th) * np.cos(th))
    assert abs(line_rates(th, 0.02)[0] / 0.02**2 / expected - 1) < 3e-3
beta = 0.1
ratio = line_rates(right_angle, 0.02, interface=beta)[0] / 0.02**2
assert abs(ratio - (1 + 2 * beta / np.pi)) < 3e-3

# At 90 degrees, friction slows growth but keeps the threshold, and pinning
# removes growth (above 90 degrees a pinned line can still be unstable)
assert line_rates(right_angle, 0.99, friction=1)[0] > 0
assert line_rates(right_angle, 1.01, friction=1)[0] < 0
k_drag, peak_drag = fastest(lambda k: line_rates(right_angle, k, friction=1)[0])
assert peak_drag < peak
for k in np.linspace(0.1, 1.5, 15):
    assert line_rates(right_angle, k, pinned=True)[0] < 0
pinned_rate = line_rates(right_angle, k_solid, pinned=True)[0]
k_int, peak_int = fastest(
    lambda k: line_rates(right_angle, k, interface=beta)[0])
assert peak_int > peak


# Inviscid liquid in the half disc: unit normal speed on the arc,
# impermeable flat wall, potential expanded in polynomials of x and y
def half_disc_flow(k, degree=10):
    tr, wr = leggauss(18)
    ta, wa = leggauss(28)
    rad, ang = (tr + 1) / 2, (ta + 1) * np.pi / 2
    rr, aa = [grid.ravel() for grid in np.meshgrid(rad, ang)]
    weight = np.outer(wa * np.pi / 2, wr / 2 * rad).ravel()
    pairs = [(i, j) for i in range(degree + 1) for j in range(degree + 1 - i)]
    i, j = np.array(pairs).T

    def basis(x, y):
        px, dx = legendre_table(x, degree + 1)
        py, dy = legendre_table(2 * y - 1, degree + 1)
        return px[i] * py[j], dx[i] * py[j], 2 * px[i] * dy[j]

    f, fx, fy = basis(rr * np.cos(aa), rr * np.sin(aa))
    matrix = ((fx * weight) @ fx.T + (fy * weight) @ fy.T
              + k**2 * (f * weight) @ f.T)
    arc = basis(np.cos(ang), np.sin(ang))[0]
    coef = np.linalg.solve(matrix, arc @ (wa * np.pi / 2))
    wall_centre = basis(np.array([0.0]), np.array([0.0]))[0]
    return coef @ arc, k * (coef @ wall_centre)[0]


def liquid_rate(k):
    return np.sqrt(max(0.0, k * (1 - k**2) * iv(1, k) / iv(0, k)))


for k in (0.3, 0.7, 0.95):
    arc_potential, wall_speed = half_disc_flow(k)
    assert np.ptp(arc_potential) < 1e-5 * np.mean(arc_potential)
    from_flow = np.sqrt((1 - k**2) / np.mean(arc_potential))
    assert abs(from_flow - liquid_rate(k)) < 1e-6
k_liquid, peak_liquid = fastest(liquid_rate)
wall_slip = half_disc_flow(k_liquid)[1]
assert wall_slip > 1


# Surface energy gamma (1 + e cos 4 psi), psi = tilt of the normal along axis
def anisotropic_rate(k, e, amplitude=3e-4):
    x = 2 * np.pi * np.arange(64) / 64
    rad = np.sqrt(1 - amplitude**2 / 2) + amplitude * np.cos(x)
    slope = -amplitude * k * np.sin(x)
    tension = 1 + e * np.cos(4 * np.arctan(slope))
    excess = np.mean(tension * rad * np.sqrt(1 + slope**2)) - (1 + e)
    return -4 * k**2 * excess / amplitude**2


aniso = {}
for e in (-0.01, 0.01):
    aniso[e] = fastest(lambda k: anisotropic_rate(k, e))[1]
    assert abs(aniso[e] / ((1 + e)**2 / (4 * (1 - 15 * e))) - 1) < 1e-4

# Worked example: copper line, rough typical inputs
R = 20e-9
T = 673.0
gamma = 1.7
D_s = 1e-12
lattice = 0.3615e-9
density = 8900.0
omega = lattice**3 / 4
kT = const.k * T
B = D_s * gamma * omega**(4 / 3) / kT
unit_rate = B / R**4
sigma = peak * unit_rate
wavelength = 2 * np.pi * R / k_solid
ripple = np.sqrt(kT / gamma)
breakup = np.log(R / ripple) / sigma
gibbs_thomson = gamma * omega / (R * kT)
bond = density * const.g * R**2 / gamma
drag_unit = gamma * R**3 / B

# Molten copper line of the same radius, rough typical inputs
gamma_liq, rho_liq, eta_liq = 1.3, 8000.0, 4e-3
sigma_liq = peak_liquid * np.sqrt(gamma_liq / (rho_liq * R**3))
layer = np.sqrt(eta_liq / rho_liq / sigma_liq)
ohnesorge = eta_liq / np.sqrt(rho_liq * gamma_liq * R)

print("Scaled rates sigma R^4/B: half line, free cylinder")
for k, half_rate, full_rate in comparison:
    print(f"  k = {k:.2f}: {half_rate:.6f}, {full_rate:.6f}")
s_modes = line_rates(right_angle, 0.7)[:3]
print("Half line, k = 0.70, m = 0,1,2:", np.round(s_modes, 4))
print(f"Fastest solid mode: k = {k_solid:.4f}, scaled rate = {peak:.4f}")
print("SOLID COPPER LINE")
print(f"Radius = {R*1e9:.1f} nm; temperature = {T:.0f} K")
print(f"Surface energy = {gamma:.2f} J/m^2")
print(f"Surface diffusivity = {D_s*1e4:.1e} cm^2/s")
print(f"Lattice constant = {lattice*1e9:.4f} nm")
print(f"Atomic volume = {omega*1e27:.5f} nm^3")
print(f"Thermal energy = {kT/const.e:.4f} eV")
print(f"B = {B*1e36:.3e} nm^4/s")
print(f"B/R^4 = {unit_rate:.3f} 1/s")
print(f"Fastest wavelength = {wavelength*1e9:.1f} nm")
print(f"Shortest unstable wavelength = {2*np.pi*R*1e9:.1f} nm")
print(f"Largest growth rate = {sigma:.3f} 1/s")
print(f"e-folding time = {1/sigma:.2f} s")
print(f"Thermal-scale ripple = {ripple*1e9:.4f} nm")
print(f"Linear break-up time = {breakup:.2f} s")
print("NEGLECTED EFFECTS")
print("Other contact angles, equal cross-section area:")
for degrees in (60, 80, 100, 120):
    th = np.radians(degrees)
    R_th = R * np.sqrt(right_angle / (th - np.sin(th) * np.cos(th)))
    k_th, peak_th = fastest(lambda k: line_rates(th, k)[0])
    print(f"  {degrees} deg: R = {R_th*1e9:.1f} nm, "
          f"rate = {peak_th*B/R_th**4:.3f} 1/s, "
          f"wavelength = {2*np.pi*R_th/k_th*1e9:.1f} nm")
print(f"Contact-line drag gamma R^3/B = {drag_unit:.2e} Pa s")
print(f"  largest rate with this drag = {peak_drag*unit_rate:.3f} 1/s")
print(f"  its wavelength = {2*np.pi*R/k_drag*1e9:.1f} nm")
print(f"Pinned lines at fastest free k: {pinned_rate*unit_rate:.3f} 1/s")
print(f"Interface/surface transport ratio = {beta:.2f}")
print(f"  largest rate = {peak_int*unit_rate:.3f} 1/s")
for e in aniso:
    print(f"Anisotropy e = {e:+.2f}: rate factor = {aniso[e]/peak:.3f}")
print(f"Gibbs-Thomson exponent gamma Omega/(R kT) = {gibbs_thomson:.3f}")
print(f"Mass density = {density:.0f} kg/m^3; Bond number = {bond:.1e}")
print("MOLTEN COPPER LINE, SAME RADIUS")
print(f"Surface tension = {gamma_liq:.2f} N/m")
print(f"Density = {rho_liq:.0f} kg/m^3; viscosity = {eta_liq*1e3:.1f} mPa s")
print(f"Fastest k = {k_liquid:.4f}; scaled rate = {peak_liquid:.4f}")
print(f"Inviscid growth rate = {sigma_liq*1e-9:.3f} 1/ns")
print(f"Wall sliding / arc normal speed = {wall_slip:.3f}")
print(f"Viscous layer thickness = {layer*1e9:.1f} nm")
print(f"Ohnesorge number = {ohnesorge:.3f}")
print("all tests passed")
```

Output:

```
Scaled rates sigma R^4/B: half line, free cylinder
  k = 0.30: 0.081900, 0.081900
  k = 0.70: 0.249900, 0.249900
  k = 0.95: 0.087994, 0.087994
  k = 1.20: -0.633600, -0.633600
Half line, k = 0.70, m = 0,1,2: [  0.2499  -0.7301 -15.6701]
Fastest solid mode: k = 0.7071, scaled rate = 0.2500
SOLID COPPER LINE
Radius = 20.0 nm; temperature = 673 K
Surface energy = 1.70 J/m^2
Surface diffusivity = 1.0e-08 cm^2/s
Lattice constant = 0.3615 nm
Atomic volume = 0.01181 nm^3
Thermal energy = 0.0580 eV
B = 4.921e+05 nm^4/s
B/R^4 = 3.076 1/s
Fastest wavelength = 177.7 nm
Shortest unstable wavelength = 125.7 nm
Largest growth rate = 0.769 1/s
e-folding time = 1.30 s
Thermal-scale ripple = 0.0739 nm
Linear break-up time = 7.28 s
NEGLECTED EFFECTS
Other contact angles, equal cross-section area:
  60 deg: R = 32.0 nm, rate = 0.336 1/s, wavelength = 219.2 nm
  80 deg: R = 22.6 nm, rate = 0.606 1/s, wavelength = 188.7 nm
  100 deg: R = 18.1 nm, rate = 0.946 1/s, wavelength = 168.8 nm
  120 deg: R = 15.8 nm, rate = 1.320 1/s, wavelength = 156.2 nm
Contact-line drag gamma R^3/B = 2.76e+07 Pa s
  largest rate with this drag = 0.605 1/s
  its wavelength = 188.8 nm
Pinned lines at fastest free k: -0.920 1/s
Interface/surface transport ratio = 0.10
  largest rate = 0.810 1/s
Anisotropy e = -0.01: rate factor = 0.852
Anisotropy e = +0.01: rate factor = 1.200
Gibbs-Thomson exponent gamma Omega/(R kT) = 0.108
Mass density = 8900 kg/m^3; Bond number = 2.1e-11
MOLTEN COPPER LINE, SAME RADIUS
Surface tension = 1.30 N/m
Density = 8000 kg/m^3; viscosity = 4.0 mPa s
Fastest k = 0.6970; scaled rate = 0.3433
Inviscid growth rate = 1.547 1/ns
Wall sliding / arc normal speed = 2.702
Viscous layer thickness = 18.0 nm
Ohnesorge number = 0.277
all tests passed
```
